## Why a uniform grating cannot match a fibre mode

Take a long, uniform, fully etched silicon grating under a small-core fibre. Model premises: each tooth radiates the same fraction of the power reaching it, nothing is reflected, and the phases and transverse profiles match the fibre mode. Let $\eta$ be the fraction of the power radiated towards the fibre that enters its mode.

### Smallest model: a fibre mode on three sites

Teeth $n=0,1,2,\dots$ radiate into orthogonal site modes with normalised amplitudes $\sqrt{1-r^2}\,r^n$, $0<r<1$. The assumed fibre mode has amplitudes $(1,2,1)/\sqrt6$ on three neighbouring sites. Sites before tooth 0 receive no light.

**Predict:** should the whole fibre mode lie over the grating?

With its centre on tooth 1, it does:
$$\eta_1=\frac{(1-r^2)(1+2r+r^2)^2}{6}=\frac{(1-r)(1+r)^5}{6}.$$
The maximum, at $r=2/3$, is 71.4 %. Each further shift into the grating multiplies $\eta_1$ by $r^2<1$.

With the centre on tooth 0, one outer site is lost:
$$\eta_0=\frac{(1-r^2)(2+r)^2}{6},\qquad \frac{d\eta_0}{dr}=\frac{(2+r)(1-2r-2r^2)}{3}.$$
Hence $r=(\sqrt3-1)/2$ and
$$\eta_0^{\max}=\frac{3+2\sqrt3}{8},$$
or 80.8 %. With the centre one site earlier, $\eta=(1-r^2)/6<1/6$; earlier still, it is zero. So the best position sacrifices part of the fibre mode.

### General statement: a Gaussian mode

Now let the radiated field be $e^{-ax}$ for $x>0$ and zero for $x<0$, so its power density falls as $e^{-2ax}$. The fibre field is $e^{-(x-x_0)^2/w^2}$. Set $\alpha=aw$, $\xi=x_0/w$ and $t=\alpha/2-\xi$. Completing the square in the normalised overlap gives
$$\eta=\sqrt{\frac{\pi}{2}}\;\alpha\,e^{-\alpha^2/2+2\alpha t}\,\operatorname{erfc}^2 t .$$

**Predict:** where does the fibre centre go for the best overlap?

At fixed $t$, $\partial\ln\eta/\partial\alpha=1/\alpha-\alpha+2t$ falls steadily with $\alpha$. Its zero is the maximum, $\alpha=t+\sqrt{t^2+1}$, which means $\xi=1/(2\alpha)$. Thus $x_0=1/(2a)$, the mean position of the radiated power.

Along this curve,
$$\frac{d\ln\eta}{dt}=2(\alpha-g),\qquad g=\frac{2e^{-t^2}}{\sqrt\pi\,\operatorname{erfc}t},\qquad g'=g(g-2t).$$

**Predict:** could there be several maxima?

Where $g=\alpha$, $g'=1$, so the second derivative is $2t/\sqrt{t^2+1}$. Stationary points are therefore maxima for $t<0$ and minima for $t>0$; at $t=0$, $g\ne\alpha$. Moreover $\eta\to0$ at both ends: $\alpha\to0$ as $t\to-\infty$, while for $t>0$ the bound $\operatorname{erfc}t<e^{-t^2}/(t\sqrt\pi)$ gives $\eta<\alpha/(\sqrt{2\pi}\,t^2)$. A minimum at $t>0$ would need a later maximum, so there is one stationary point, the global maximum. Solving $g=\alpha$ gives
$$aw=0.684,\qquad x_0/w=0.731,\qquad \eta_{\max}=0.801.$$

For an assumed $w=2000$ nm, this requires $1/a=2925$ nm and $x_0=1462$ nm.

### Compare

| | Three-site mode | Gaussian mode |
|---|---|---|
| Maximum overlap (%) | 80.8 | 80.1 |
| Fibre-mode power before the grating start (%) | 16.7 | 7.18 |

The ceilings differ by 0.70 percentage points. Both models share the mechanism: a one-sided decay cannot equal a symmetric peak, and the best compromise leaves part of that peak before the first tooth.